# Why does the sum of the Coriolis constants of a threefold top not depend on the force field, and why is $\zeta_2=-1$ for $\mathrm{H_3^+}$?

The Coriolis constant $\zeta_t$ of a degenerate vibration is computed from normal-mode vectors, and these depend on the force constants. Yet the constants of the $E$ modes of a $C_{3v}$ symmetric top are supposed to obey

$$\sum_t\zeta_t=n_{\rm axis}-2+\frac{I_z}{2I_x},$$

where $n_{\rm axis}$ is the number of atoms on the threefold axis, and $I_z$ and $I_x$ are the equilibrium moments of inertia about that axis and about a perpendicular one.

How do the force constants drop out, and why are the atoms on the axis counted but not the others? Exchanging the two components of a degenerate mode reverses the sign of its $\zeta_t$, so what fixes the signs in the sum? Finally, how does the rule give $\zeta_2=-1$ for the degenerate mode of $\mathrm{H_3^+}$, and what does that value do to the infrared band?

---

## Answer

The sum is part of a trace. The whole trace is found by counting atoms, and the remainder belongs to one translation and one rotation, neither of which involves a force constant. The nine problems below prove this and apply it to $\mathrm{H_3^+}$.

### Premises and conventions

The molecule is free and nonlinear. Its $N$ nuclei have masses $m_j$, with total $M$, and move on a single potential surface. The equilibrium configuration, masses included, has $C_{3v}$ symmetry. This covers $D_{3h}$, which contains $C_{3v}$ as a subgroup.

The axes are right-handed, with the origin at the centre of mass and $z$ along the threefold axis. The equilibrium positions are $\mathbf r_j=(x_j,y_j,z_j)$. The threefold axis makes the inertia tensor diagonal with $I_x=I_y$, so that

$$I_z=\sum_j m_j(x_j^2+y_j^2),\qquad I_x=\sum_j m_jz_j^2+\tfrac12I_z.\tag{1}$$

The displacements $\mathbf d_j$ are mass-weighted, $\mathbf u_j=\sqrt{m_j}\,\mathbf d_j$, and collected into a vector $u$ with $3N$ components. The harmonic potential is $\tfrac12u^{\mathsf T}Fu$, with $F$ real and symmetric. The vibrations are the normalised eigenvectors of $F$ that are orthogonal to the rigid translations and rotations (the Eckart conditions). Their eigenvalues $\omega^2$ are taken to be positive.

A degenerate pair $t$ consists of two real orthonormal vectors $a$ and $b$, with normal coordinates defined by $u=Q_aa+Q_bb$. Its Coriolis constant is

$$\zeta_t=\sum_j(\mathbf a_j\times\mathbf b_j)_z.\tag{2}$$

Complex $3N$-vectors have the scalar product $u^\dagger u'$, whereas dot and cross products of three-vectors involve no conjugation. I use the circular basis

$$\mathbf e_\pm=\frac{\mathbf e_x\pm i\mathbf e_y}{\sqrt2},\qquad\mathbf e_0=\mathbf e_z,$$

whose members are labelled $\sigma=+1,-1,0$.

### Problem 1. Zeta as an expectation value

*Show that $\zeta_t$ measures the angular momentum carried by the pair, write it as the expectation value of a Hermitian operator, and find its range.*

**Solution.** Insert $u=Q_aa+Q_bb$ into the angular momentum of the displacements. The products $\mathbf a_j\times\mathbf a_j$ and $\mathbf b_j\times\mathbf b_j$ vanish, which leaves

$$\sum_j(\mathbf u_j\times\dot{\mathbf u}_j)_z=\zeta_t\,(Q_a\dot Q_b-Q_b\dot Q_a).$$

Thus $\zeta_t$ converts angular momentum in the plane of the two normal coordinates into angular momentum about the molecular axis.

Define an operator $S$ that acts on each atom separately:

$$(Su)_j=i\,\mathbf e_z\times\mathbf u_j.$$

Since $\mathbf e_z\times\mathbf e_\sigma=-i\sigma\,\mathbf e_\sigma$, it multiplies a displacement along $\mathbf e_\sigma$ by $\sigma$. It has an orthonormal eigenbasis and real eigenvalues, so it is Hermitian.

Now combine the pair into the unit vector $w=(a+ib)/\sqrt2$. The triple products obey $\mathbf b_j\cdot(\mathbf e_z\times\mathbf a_j)=-\mathbf a_j\cdot(\mathbf e_z\times\mathbf b_j)=(\mathbf a_j\times\mathbf b_j)_z$, and those with a repeated vector vanish. Therefore

$$w^\dagger Sw=\frac i2\sum_j\left[i\,\mathbf a_j\cdot(\mathbf e_z\times\mathbf b_j)-i\,\mathbf b_j\cdot(\mathbf e_z\times\mathbf a_j)\right]=\zeta_t.\tag{3}$$

In words, $\zeta_t$ is the weight of $w$ along $\mathbf e_+$ minus its weight along $\mathbf e_-$, each summed over the atoms. Hence $-1\le\zeta_t\le1$, and $\zeta_t=-1$ holds if and only if every $\mathbf w_j$ is a multiple of $\mathbf e_-$.

### Problem 2. Fixing the sign

*Exchanging $a$ and $b$ reverses the sign of (2). Use the threefold rotation to give all pairs the same orientation.*

**Solution.** Let $R$ be the anticlockwise rotation by $2\pi/3$ about $z$. It carries the equilibrium position of atom $j$ into that of an atom $j'$ of equal mass. The corresponding operation $U$ on displacement patterns is

$$(Uu)_{j'}=R\,\mathbf u_j.$$

It is real and orthogonal, it satisfies $U^3=1$, and it commutes with $F$ because the potential is symmetric. Its eigenvalues are $1$, $\varepsilon$ and $\varepsilon^{-1}$, where $\varepsilon=e^{2\pi i/3}$. A rotation by an angle $\theta$ multiplies $\mathbf e_\sigma$ by $e^{-i\sigma\theta}$, so in particular

$$R\,\mathbf e_\sigma=\varepsilon^{-\sigma}\mathbf e_\sigma.$$

On modes of species $A_1$ and $A_2$, $U$ is the identity. On an $E$ pair it is a plane rotation by $2\pi/3$, with one eigenvector for $\varepsilon$ and one for $\varepsilon^{-1}$. The sign convention is to orient each pair so that

$$Uw=\varepsilon^{-1}w.\tag{4}$$

This says that $a$ and $b$ turn under $U$ as $\mathbf e_x$ and $\mathbf e_y$ turn under $R$. Exchanging $a$ and $b$ replaces $w$ by $iw^*$, which has the eigenvalue $\varepsilon$ and violates (4). A change of the phase of $w$ respects (4) and leaves (3) unchanged.

Call $V$ the space of all solutions of (4). Because $F$ commutes with $U$, it maps $V$ into itself and has an orthonormal eigenbasis there. If $w$ is a member of this basis, $w^*$ has the same frequency and belongs to a different eigenvalue of $U$, so it is orthogonal to $w$. The resulting condition $w^{\mathsf T}w=0$, together with $w^\dagger w=1$, makes $a$ and $b$ orthonormal. The $E$ pairs therefore correspond one to one to the vibrational members of the eigenbasis of $F$ in $V$.

### Problem 3. The trace over $V$

*Find a basis of $V$ that makes no reference to the force field, and evaluate the trace of $S$ in it.*

**Solution.** Each atom either lies on the axis or belongs to a ring of three equivalent atoms that $R$ permutes cyclically. Neither $U$ nor $S$ connects different rings or axial atoms, so each can be treated separately.

For an atom on the axis, $j'=j$, and (4) becomes $R\,\mathbf w_j=\varepsilon^{-1}\mathbf w_j$. The solution is $\mathbf w_j\propto\mathbf e_+$. Each axial atom thus supplies one basis vector, on which $S=+1$.

For a ring, number the atoms $j=0,1,2$ anticlockwise, with indices taken modulo 3, and put $\mathbf w_j=c_j\mathbf e_\sigma$. Condition (4) reads $\varepsilon^{-\sigma}c_j=\varepsilon^{-1}c_{j+1}$, or $c_{j+1}=\varepsilon^{1-\sigma}c_j$. There is one solution for each $\sigma$:

$$(w_+)_j=\frac{\mathbf e_+}{\sqrt3},\qquad(w_0)_j=\frac{\varepsilon^{j}\,\mathbf e_z}{\sqrt3},\qquad(w_-)_j=\frac{\varepsilon^{2j}\,\mathbf e_-}{\sqrt3}.\tag{5}$$

These three vectors are orthonormal and have $S=+1$, $0$ and $-1$, so a ring contributes nothing to the trace. A ring can satisfy (4) with any of the three polarisations by adjusting the relative phases of its atoms, while an axial atom has no relative phase to adjust.

Adding the contributions gives

$$\dim V=N,\qquad\operatorname{Tr}_VS=n_{\rm axis}.\tag{6}$$

### Problem 4. The rigid motions

*Find the translations and rotations that lie in $V$, and their expectation values of $S$.*

**Solution.** A translation along a vector $\mathbf n$ has $\mathbf u_j\propto\sqrt{m_j}\,\mathbf n$, and a small rotation about $\mathbf n$ has $\mathbf u_j\propto\sqrt{m_j}\,\mathbf n\times\mathbf r_j$. In both cases $U$ replaces $\mathbf n$ by $R\mathbf n$. Of the six rigid motions, the two with $\mathbf n=\mathbf e_+$ lie in $V$, and the four with $\mathbf n=\mathbf e_-$ or $\mathbf e_z$ are orthogonal to it.

The normalised translation is

$$(w_T)_j=\sqrt{m_j/M}\;\mathbf e_+.$$

It lies wholly along $\mathbf e_+$, so $\zeta_T=w_T^\dagger Sw_T=1$.

The rotation is

$$(w_R)_j=\sqrt{\frac{m_j}{I_x}}\;\mathbf e_+\times\mathbf r_j=i\sqrt{\frac{m_j}{I_x}}\left[z_j\,\mathbf e_+-\frac{x_j+iy_j}{\sqrt2}\,\mathbf e_z\right].$$

Its weight along $\mathbf e_+$ is $\sum_jm_jz_j^2/I_x$, its weight along $\mathbf e_z$ is $I_z/(2I_x)$, and it has none along $\mathbf e_-$. By (1) the weights add to one. Its overlap with $w_T$ is proportional to $\sum_jm_jz_j$, which vanishes because the origin is the centre of mass. The two vectors are therefore orthonormal, and

$$\zeta_T=1,\qquad\zeta_R=\frac{\sum_jm_jz_j^2}{I_x}=1-\frac{I_z}{2I_x}.\tag{7}$$

### Problem 5. The sum rule

*Combine these results, and specialise them to pyramidal $XY_3$, to $\mathrm{CH_3X}$ with C and X on the axis, to planar $XY_3$ and to equilateral $X_3$.*

**Solution.** The vectors $w_T$ and $w_R$, together with the vibrational vectors $w_t$, form a second orthonormal basis of $V$. Since $\dim V=N$, there are $N-2$ degenerate pairs. A trace has the same value in every orthonormal basis, so (3) and (6) give

$$\zeta_T+\zeta_R+\sum_t\zeta_t=n_{\rm axis}.$$

Substituting (7) yields

$$\boxed{\;\sum_{t=1}^{N-2}\zeta_t=n_{\rm axis}-2+\frac{I_z}{2I_x}\;}\tag{8}$$

The force constants decide how the $w_t$ are oriented within the part of $V$ orthogonal to $w_T$ and $w_R$. That subspace itself is fixed by the masses and the geometry, and so is the trace of $S$ over it. Equation (8) thus holds for every force field allowed by the premises, with the constants defined by (2) and oriented by (4).

Define the rotational constants as energies, $B=\hbar^2/(2I_x)$ and $C=\hbar^2/(2I_z)$, with $C$ renamed $A$ for a prolate top. Then $I_z/(2I_x)=\tfrac12(B/C)$. A molecule lying in the plane $z=0$ has $I_z=2I_x$ by (1). The four cases are:

| Molecule | $n_{\rm axis}$ | Pairs | $\sum_t\zeta_t$ |
|---|---|---|---|
| pyramidal $XY_3$ | 1 | 2 | $I_z/(2I_x)-1$ |
| $\mathrm{CH_3X}$ | 2 | 3 | $\tfrac12(B/A)$ |
| planar $XY_3$ | 1 | 2 | $0$ |
| equilateral $X_3$ | 0 | 1 | $-1$ |

### Problem 6. Watching the force constants cancel

*A model pyramid has three atoms $Y$ on a circle of radius $\rho$ and an atom $X$ at height $z_0$ above its centre. Springs of constant $f_1$ join $X$ to each $Y$, and springs of constant $f_2$ join the $Y$ atoms. All are unstressed at equilibrium. Find both Coriolis constants without using (8).*

**Solution.** Put ring atom $j$ at the azimuth $\varphi_j=2\pi j/3$. Its radial and tangential unit vectors obey

$$\hat{\boldsymbol\rho}_j\cdot\mathbf e_\pm=\frac{\varepsilon^{\pm j}}{\sqrt2},\qquad\hat{\mathbf t}_j\cdot\mathbf e_\pm=\pm\frac{i\,\varepsilon^{\pm j}}{\sqrt2}.$$

The bond from $X$ to atom $j$ points along $\sin\beta\,\hat{\boldsymbol\rho}_j-\cos\beta\,\mathbf e_z$, where $\tan\beta=\rho/z_0$. The side opposite atom $j$ points along $\hat{\mathbf t}_j$, from atom $j+2$ to atom $j+1$.

Write a general vector of $V$ as $w=c_1w_X+c_2w_++c_3w_0+c_4w_-$, where $w_X$ is $\mathbf e_+$ on the apex. Divide each atom's component by $\sqrt{m_j}$ to obtain its displacement, and project the relative displacements onto the springs. The extensions of the bonds and of the sides are

$$\delta r_j=\frac{\varepsilon^j}{\sqrt3}\sum_{n=1}^4g_nc_n,\qquad\delta s_j=-\frac{\varepsilon^jc_4}{\sqrt{2m_Y}},$$

with

$$g_1=-\sin\beta\sqrt{\frac3{2m_X}},\qquad g_2=g_4=\frac{\sin\beta}{\sqrt{2m_Y}},\qquad g_3=-\frac{\cos\beta}{\sqrt{m_Y}}.$$

Summing the squared moduli over the six springs gives

$$w^\dagger Fw=f_1\Big|\sum_ng_nc_n\Big|^2+\frac{3f_2}{2m_Y}|c_4|^2.\tag{9}$$

The vibrations are orthogonal to the vectors for which (9) vanishes. They therefore lie in the plane spanned by $w_-$ and

$$w_s=\frac{g_1w_X+g_2w_++g_3w_0}{\gamma},\qquad\gamma^2=g_1^2+g_2^2+g_3^2.$$

Because $w_-$ is an eigenvector of $S$, the matrix of $S$ in the basis $(w_s,w_-)$ is diagonal. Its entries are $\eta$ and $-1$, where

$$\eta=\frac{g_1^2+g_2^2}{\gamma^2}=\frac{\tfrac32m_Y\rho^2}{\tfrac32m_Y\rho^2+m_rz_0^2},\qquad m_r=\frac{3m_Xm_Y}{m_X+3m_Y}.$$

The pyramid has $I_z=3m_Y\rho^2$ and $I_x=\tfrac32m_Y\rho^2+m_rz_0^2$, so $\eta=I_z/(2I_x)$.

In the same basis, (9) gives $F_{11}=f_1\gamma^2$, $F_{12}=f_1\gamma g_4$ and $F_{22}=f_1g_4^2+3f_2/(2m_Y)$. The mode of higher frequency is $w_s\cos\tau+w_-\sin\tau$, with

$$\cos2\tau=\frac{F_{11}-F_{22}}{\sqrt{(F_{11}-F_{22})^2+4F_{12}^2}},$$

and the mode of lower frequency is orthogonal to it. Their constants are $\eta\cos^2\tau-\sin^2\tau$ and $\eta\sin^2\tau-\cos^2\tau$, that is,

$$\zeta_{\rm high,\,low}=\frac{\eta-1}2\pm\frac{\eta+1}2\cos2\tau.$$

The springs enter through $\tau$, which cancels in the sum. What remains is $\eta-1$, in agreement with (8).

For numbers, take $m_X$ = 14 amu and $m_Y$ = 19 amu, with the assumed dimensions $\rho$ = 1.2 Å and $z_0$ = 0.5 Å. Then $\eta$ = 0.936. Three assumed ratios of the spring constants give these values for the model:

| $f_2/f_1$ | $\zeta_{\rm high}$ | $\zeta_{\rm low}$ | Sum |
|---|---|---|---|
| 0.1 | 0.605 | -0.669 | -0.064 |
| 0.5 | 0.448 | -0.512 | -0.064 |
| 2 | -0.507 | 0.443 | -0.064 |

Both constants change sign between the first row and the last, while their sum stays fixed.

### Problem 7. Zeta in the spectrum

*Find the rotational levels of a degenerate vibration and the line positions of its infrared fundamental. Express (8) as a statement about these positions.*

**Solution.** Take the Watson Hamiltonian with a harmonic potential and with the inverse inertia tensor held at its equilibrium value. Up to a constant it is

$$H=H_{\rm vib}+B\left[(J_x-p_x)^2+(J_y-p_y)^2\right]+C(J_z-p_z)^2.$$

Here $\mathbf J$ is the total angular momentum and $\mathbf p$ the vibrational one, both in units of $\hbar$ and referred to the molecular axes. In terms of the real mode vectors $q_r$, their coordinates $Q_r$ and the conjugate momenta $P_r$,

$$\mathbf p=\frac1\hbar\sum_{r,s}\Big(\sum_j\mathbf q_{rj}\times\mathbf q_{sj}\Big)Q_rP_s.$$

As a further premise, keep in $\mathbf p$ just the terms in which both modes belong to the pair $t$. Since $U$ rotates $a$ and $b$ within their plane, the vector $\sum_j\mathbf a_j\times\mathbf b_j$ is unchanged by $R$ and points along $z$. Hence

$$p_x=p_y=0,\qquad p_z=\zeta_t\,l,\qquad l=\frac{Q_aP_b-Q_bP_a}{\hbar}.$$

With $v$ quanta in the pair, $l$ takes the values $v,v-2,\dots,-v$. For $v=1$, the states with $l=\pm1$ are the ground state multiplied by $Q_\pm=Q_a\pm iQ_b$. Let $k$ be the eigenvalue of $J_z$, and measure energies from $v=J=0$. Then

$$E=v\hbar\omega_t+B\left[J(J+1)-k^2\right]+C(k-\zeta_tl)^2.\tag{10}$$

For the selection rule, take the change of the dipole moment about the centre of mass to be linear in the displacements, $\delta\boldsymbol\mu=Du$. Symmetry requires $DU=RD$. By (4), $Dw$ is then an eigenvector of $R$ for $\varepsilon^{-1}$, so $Dw=\kappa\,\mathbf e_+$. Assume $\kappa\ne0$. Since $u=(Q_-w+Q_+w^*)/\sqrt2$,

$$\delta\boldsymbol\mu=\frac{\kappa\,Q_-\mathbf e_++\kappa^*Q_+\mathbf e_-}{\sqrt2}.\tag{11}$$

Let $\chi$ be the Euler angle of rotation about the molecular axis. The rotational wavefunctions contain $e^{ik\chi}$, and the molecule-fixed vectors $\mathbf e_\pm$, seen from the laboratory, contain $e^{\mp i\chi}$. The term $Q_+\mathbf e_-$ therefore raises both $l$ and $k$ by one, and the other term lowers both. The selection rule is $\Delta k=\Delta l=\pm1$, together with the electric-dipole rule $\Delta J=0,\pm1$. Convention (4) is what makes $\Delta k$ and $\Delta l$ equal rather than opposite.

A line of the fundamental goes from $(J,k)$ with $v=0$ to $(J',k+l)$ with $v=1$ and $l=\pm1$. Subtracting the two energies (10) and using $l^2=1$ gives

$$\Delta E=\hbar\omega_t+C(1-\zeta_t)^2-B+B\left[J'(J'+1)-J(J+1)\right]+lk\,\Delta_t,\tag{12}$$

where

$$\Delta_t=2\left[C(1-\zeta_t)-B\right].$$

The lines with $J'=J$ form one Q branch for each value of $lk$, and $\Delta_t$ is the signed spacing of successive Q branches. Summing over the $N-2$ pairs and using (8) with $I_z/(2I_x)=\tfrac12(B/C)$ gives

$$\sum_t\Delta_t=2(N-n_{\rm axis})\,C-(2N-3)\,B.\tag{13}$$

This is $6(C-B)+B$ for $XY_3$, $6(A-B)-B$ for $\mathrm{CH_3X}$ and $6(C-B)+3B$ for $X_3$.

### Problem 8. The degenerate mode of $\mathrm{H_3^+}$

*Model $\mathrm{H_3^+}$ as three protons of mass $m$ at the corners of an equilateral triangle of side $r_e$. Label the breathing mode 1 and the degenerate pair 2. Find $\zeta_2$, describe the motion, and determine whether the premise of Problem 7 discards any term of $\mathbf p$.*

**Solution.** The protons form one ring of radius $r_e/\sqrt3$, so

$$n_{\rm axis}=0,\qquad I_z=mr_e^2,\qquad I_x=\tfrac12mr_e^2.$$

There is $N-2=1$ degenerate pair, and the sum (8) has a single term:

$$\zeta_2=0-2+1=-1.$$

This value is independent of the mass, the side and the force constants.

The basis (5) gives the same result directly. The vector $w_+$ is the translation $w_T$. Since all $z_j$ vanish and $x_j+iy_j\propto\varepsilon^j$, the vector $w_0$ is the rotation $w_R$ up to a phase. The vibration has to be the remaining vector $w_-$, on which $S=-1$.

Using $\varepsilon^{2j}=e^{-i\varphi_j}$, the real and imaginary parts of $\sqrt2\,w_-$ are

$$\mathbf a_j=\frac{(\cos\varphi_j,\,-\sin\varphi_j,\,0)}{\sqrt3},\qquad\mathbf b_j=\frac{(-\sin\varphi_j,\,-\cos\varphi_j,\,0)}{\sqrt3}.$$

Each proton contributes $(\mathbf a_j\times\mathbf b_j)_z=-\tfrac13$ to (2). In the circular motion $Q_a=Q\cos\omega_2t$, $Q_b=Q\sin\omega_2t$, with $t$ now the time,

$$\mathbf u_j=\frac Q{\sqrt3}\big(\cos(\omega_2t+\varphi_j),\,-\sin(\omega_2t+\varphi_j),\,0\big).$$

Every proton runs clockwise around a circle centred on its equilibrium position. In the same motion $Q_-=Qe^{-i\omega_2t}$, so the dipole (11) turns anticlockwise. The magnitude $|\zeta_2|=1$ expresses that the orbits are circles in the molecular plane. The minus sign expresses that the protons circulate against the dipole they produce.

The third vibration is the breathing mode, with components $\hat{\boldsymbol\rho}_j/\sqrt3$. All three vibrations lie in the plane, so their cross products point along $z$, and $p_x=p_y=0$. Applying $\mathbf e_z\times$ to the breathing mode turns it into the rigid rotation about $z$, which is orthogonal to $a$ and $b$. The breathing mode therefore has no Coriolis coupling to the pair. For this ion the premise discards nothing, and $\mathbf p=-l\,\mathbf e_z$.

### Problem 9. The fundamental band of $\mathrm{H_3^+}$

*Find the levels and the line positions that follow from $\zeta_2=-1$ with the Hamiltonian of Problem 7. Evaluate them for an assumed side $r_e$ = 0.9 Å and an assumed spring of constant $f$ = 250 N/m along each side. Leave the exchange symmetry of the protons unimposed, so that the results apply to whichever states the Pauli principle admits.*

**Solution.** The moments of inertia give $B=\hbar^2/(mr_e^2)$ and $C=B/2$. Equation (9), with $f_1=0$, $f_2=f$ and $m_Y=m$, gives $\omega_2^2=3f/(2m)$. In wavenumbers the model has $B/hc$ = 41.3 cm⁻¹, $C/hc$ = 20.7 cm⁻¹ and $\hbar\omega_2/hc$ = 2513.7 cm⁻¹.

With $\zeta_2=-1$ and $C=B/2$, the last term of (10) is $\tfrac12B(k+l)^2$. The identity $-k^2+\tfrac12(k+l)^2=l^2-\tfrac12(k-l)^2$ then gives

$$E=v\hbar\omega_2+B\left[J(J+1)-\tfrac12G^2+l^2\right],\qquad G=k-l.\tag{14}$$

The levels with $v=1$ and $J\le1$ are listed below, with upper signs going together.

| $J$ | $k$ | $l$ | $G$ | $E-\hbar\omega_2$ | Wavenumber (cm⁻¹) |
|---|---|---|---|---|---|
| $0$ | $0$ | $\pm1$ | $\mp1$ | $B/2$ | 20.7 |
| $1$ | $\pm1$ | $\mp1$ | $\pm2$ | $B$ | 41.3 |
| $1$ | $0$ | $\pm1$ | $\mp1$ | $5B/2$ | 103.3 |
| $1$ | $\pm1$ | $\pm1$ | $0$ | $3B$ | 124.0 |

At fixed $J$ and $k$, the Coriolis splitting is

$$E(l=+1)-E(l=-1)=-4C\zeta_2k=2Bk.$$

Because $\zeta_2$ is negative, the state in which $k$ and $l$ have the same sign is the higher one. For $k=1$ the splitting in the model is 82.6 cm⁻¹.

The spacing of the Q branches is

$$\Delta_2=2\left[\tfrac12B\cdot2-B\right]=0,$$

which is also the value $6(C-B)+3B$ required by (13). Equation (14) shows the reason: the selection rule $\Delta k=\Delta l$ conserves $G$, so the term in $G^2$ cancels from every transition energy. The sign of $\zeta_2$ is essential here, since $\zeta_2=+1$ with the same selection rule would give a spacing of $-2B$, or -82.6 cm⁻¹.

With $\Delta_2=0$ and $C(1-\zeta_2)^2-B=B$, equation (12) becomes

$$\Delta E=\begin{cases}\hbar\omega_2-(2J-1)B,&J'=J-1,\\[2pt]\hbar\omega_2+B,&J'=J,\\[2pt]\hbar\omega_2+(2J+3)B,&J'=J+1.\end{cases}$$

No line position depends on $k$. In the model, all Q branches coincide at 2555.0 cm⁻¹, and the P and R lines from $J=1$ lie at 2472.4 cm⁻¹ and 2720.3 cm⁻¹. Each further unit of $J$ moves them outward by $2B/hc$ = 82.6 cm⁻¹.